# Binding Energy of a Shallow Quantum Well with Unequal Masses: a numerical check

```python
# Result under test: a shallow symmetric well binds an electron by
#   B = (1/2) * barrier_mass * depth^2 * width^2       (atomic units)
# with relative correction depth*width^2*(well_mass/3 - barrier_mass).
# B is measured down from the barrier band edge. The envelope psi obeys
#   -(1/2) (psi'/m)' - U psi = -B psi,   U = depth inside, 0 outside.
# Masses are in electron masses; the decay constant is sqrt(2*barrier_mass*B).
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigsh

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10      # angstrom
FIELD = constants.physical_constants["atomic unit of electric field"][0] * 1e-8  # MV/cm
KB = constants.k / constants.e                                     # eV/K


def leading(depth, width, barrier_mass):
    return 0.5 * barrier_mass * (depth * width) ** 2


def matched(depth, width, well_mass, barrier_mass):
    """Ground-state binding energy from continuity of psi and psi'/m."""
    def mismatch(binding):
        k = np.sqrt(2 * well_mass * (depth - binding))
        kappa = np.sqrt(2 * barrier_mass * binding)
        return k * np.tan(k * width / 2) / well_mass - kappa / barrier_mass
    assert np.sqrt(2 * well_mass * depth) * width < np.pi
    return brentq(mismatch, 0.0, depth, xtol=1e-17 * depth, rtol=1e-14)


def finite_elements(depth_of, mass_of, width, barrier_mass, decay_guess,
                    barrier_length=None, alpha=0.0):
    """Lowest even level of (1/2) m^alpha p m^beta p m^alpha - U,
    beta = -1 - 2 alpha, solved for phi = m^alpha psi on the half line,
    with a hard wall at the outer end. The guess only sets grid and shift."""
    a = width / 2
    if barrier_length is None:
        barrier_length = 25 / decay_guess
    x = np.concatenate([np.linspace(0, a, 301),
                        np.linspace(a, a + barrier_length, 4001)[1:]])
    h, mid = np.diff(x), 0.5 * (x[1:] + x[:-1])
    inside = mid < a
    u = np.where(inside, depth_of(mid), 0.0)
    m = np.where(inside, mass_of(mid), barrier_mass)
    stiffness = 0.5 * m ** (-1 - 2 * alpha) / h
    weight = m ** (-2 * alpha) * h / 6

    def tridiagonal(element_diagonal, element_coupling):
        d = np.zeros(len(x))
        d[:-1] += element_diagonal
        d[1:] += element_diagonal
        off = element_coupling[:-1]
        return diags([off, d[:-1], off], [-1, 0, 1], format="csc")

    hamiltonian = tridiagonal(stiffness - 2 * u * weight, -stiffness - u * weight)
    overlap = tridiagonal(2 * weight, weight)
    level = eigsh(hamiltonian, k=1, M=overlap, sigma=-decay_guess**2 / barrier_mass,
                  v0=np.ones(len(x) - 1), return_eigenvectors=False)
    return level[0]


def square_fem(depth, width, well_mass, barrier_mass, **options):
    return finite_elements(lambda x: depth + 0 * x, lambda x: well_mass + 0 * x,
                           width, barrier_mass, barrier_mass * depth * width, **options)


def energy_parts(depth, width, well_mass, barrier_mass):
    """Probability outside, and kinetic energy inside and outside the well."""
    b = matched(depth, width, well_mass, barrier_mass)
    k, kappa = np.sqrt(2 * well_mass * (depth - b)), np.sqrt(2 * barrier_mass * b)
    a = width / 2
    norm_in = 2 * quad(lambda x: np.cos(k * x) ** 2, 0, a)[0]
    norm_out = np.cos(k * a) ** 2 / kappa
    t_in = 2 * quad(lambda x: (k * np.sin(k * x)) ** 2, 0, a)[0] / (2 * well_mass)
    t_out = kappa**2 * norm_out / (2 * barrier_mass)
    norm = norm_in + norm_out
    return norm_out / norm, t_in / norm, t_out / norm


# Matching equation against the differential equation itself
for mw, mb in [(0.5, 1.0), (1.0, 0.5), (3.0, 1.0)]:
    b = matched(0.1, 1.0, mw, mb)
    assert abs(-square_fem(0.1, 1.0, mw, mb) / b - 1) < 1e-4

# Exponents of depth, width, well mass and barrier mass in the shallow limit
base = np.array([1e-4, 1.0, 0.6, 1.3])      # depth, width, well mass, barrier mass
exponents = []
for i in range(4):
    up, down = base.copy(), base.copy()
    up[i] *= 1.1
    down[i] /= 1.1
    exponents.append(np.log(matched(*up) / matched(*down)) / np.log(1.21))
assert np.allclose(exponents, [2, 2, 0, 1], atol=1e-3)
assert abs(matched(*base) / leading(1e-4, 1.0, 1.3) - 1) < 1e-3

# Coefficient of the first correction
for mw, mb in [(0.5, 1.0), (1.0, 0.5), (6.0, 1.0)]:
    slope = (matched(1e-4, 1.0, mw, mb) / leading(1e-4, 1.0, mb) - 1) / 1e-4
    assert abs(slope - (mw / 3 - mb)) < 5e-3

# Parabolic well with a varying inner mass: only the area should count
deviations = []
for top in (0.02, 0.01):
    area = quad(lambda x: top * (1 - 4 * x * x), -0.5, 0.5)[0]
    level = finite_elements(lambda x: top * (1 - 4 * x * x), lambda x: 0.5 + x * x,
                            1.0, 1.0, area)
    deviations.append(-level / (0.5 * area**2) - 1)
assert abs(deviations[1]) < 0.01
assert abs(deviations[0] / deviations[1] - 2) < 0.1

# Another kinetic-operator ordering brings the well mass back
other_order = -square_fem(0.01, 1.0, 0.5, 1.0, alpha=-0.25)
order_factor = other_order / leading(0.01, 1.0, 1.0)
assert abs(order_factor / (1.0 / 0.5) ** (4 * -0.25) - 1) < 0.03

# Variational lower bound on the binding; nearly reached for a tiny well mass
for mw in (1e-6, 0.5, 3.0):
    bound = leading(0.01, 1.0, 1.0) / (1 + 0.01)
    ratio = matched(0.01, 1.0, mw, 1.0) / bound
    assert ratio > 1
    if mw < 1e-3:
        assert ratio - 1 < 1e-3

# Sensitivity to the well mass equals the kinetic energy held in the well
b_mid = matched(0.1, 1.0, 0.7, 1.0)
change = (matched(0.1, 1.0, 0.7 * 1.001, 1.0) - matched(0.1, 1.0, 0.7 * 0.999, 1.0)) / 0.002
assert abs(change / energy_parts(0.1, 1.0, 0.7, 1.0)[1] - 1) < 1e-4
t_small = energy_parts(0.001, 1.0, 0.7, 1.0)[1] / matched(0.001, 1.0, 0.7, 1.0)
assert abs(t_small / (0.7 * 0.001 / 3) - 1) < 0.01

# Worked example: thin GaAs well in dilute AlGaAs, rough typical parameters
depth_ev, width_a, mw, mb = 0.040, 20.0, 0.067, 0.071
gap_ev, permittivity, monolayer_a = 1.5, 12.9, 2.8
V, L = depth_ev / HARTREE, width_a / BOHR
B0, B = leading(V, L, mb), matched(V, L, mw, mb)
B1 = B0 * (1 + V * L**2 * (mw / 3 - mb))
B_fem = -square_fem(V, L, mw, mb)
kappa = np.sqrt(2 * mb * B)
outside, t_in, t_out = energy_parts(V, L, mw, mb)
assert abs(B_fem / B - 1) < 1e-4
assert abs(B1 / B - 1) < 0.02       # the next term is of order (mass*V*L^2)^2

# Least barrier thickness between hard walls, checked by the sign of the level
k0 = np.sqrt(2 * mw * V)
least_barrier = mw / (mb * k0 * np.tan(k0 * L / 2))
assert square_fem(V, L, mw, mb, barrier_length=0.98 * least_barrier) > 0
assert square_fem(V, L, mw, mb, barrier_length=1.02 * least_barrier) < 0


# Tunnelling exponent through the triangular barrier made by a field
def tunnel_exponent(field):
    end = B / field
    return 2 * quad(lambda s: np.sqrt(2 * mb * B * (1 - s)), 0, 1)[0] * end


for f in (1e-4, 1e-3):
    closed = 2 * kappa**3 / (3 * mb * f / FIELD)
    assert abs(tunnel_exponent(f / FIELD) / closed - 1) < 1e-6

# Energy-dependent masses of a two-band model, iterated to self-consistency
B_np, gap = B, gap_ev / HARTREE
for _ in range(30):
    B_np = matched(V, L, mw * (1 + (V - B_np) / gap), mb * (1 - B_np / gap))
field_scale = B * kappa
sheet_density = permittivity * field_scale / (2 * np.pi) / (BOHR * 1e-8) ** 2

print(f"depth {depth_ev:.3f} eV, width {width_a:.1f} angstrom")
print(f"well mass {mw:.3f}, barrier mass {mb:.3f} (electron masses)")
print(f"depth {V:.6f} hartree, width {L:.4f} bohr")
print(f"well mass*depth*width^2 = {mw*V*L*L:.4f} (no unit)")
print(f"barrier mass*depth*width^2 = {mb*V*L*L:.4f} (no unit)")
print(f"binding, leading law: {B0*HARTREE:.6f} eV")
print(f"binding, with first correction: {B1*HARTREE:.6f} eV")
print(f"binding, matching equation: {B*HARTREE:.6f} eV = {B*HARTREE*1e3:.3f} meV")
print(f"binding, finite elements: {B_fem*HARTREE:.6f} eV")
print(f"decay length 1/kappa: {BOHR/kappa:.1f} angstrom = {BOHR/kappa/10:.2f} nm")
print(f"probability outside the well: {outside:.4f}")
print(f"kinetic energy in well: {t_in*HARTREE:.6f} eV")
print(f"kinetic energy in barriers: {t_out*HARTREE:.6f} eV")
print(f"kinetic energy in well / binding: {t_in/B:.4f}")
print("Full binding / leading law as the depth falls:")
for d in (0.040, 0.020, 0.010, 0.005, 0.001):
    v = d / HARTREE
    full = matched(v, L, mw, mb)
    print(f"  depth {d:.3f} eV: binding {full*HARTREE:.4e} eV, ratio {full/leading(v,L,mb):.4f}")
print(f"well mass doubled: binding times {matched(V,L,2*mw,mb)/B:.4f}")
print(f"barrier mass doubled: binding times {matched(V,L,mw,2*mb)/B:.4f}")
v = 0.001 / HARTREE
print("Same doublings at depth 0.001 eV:")
print(f"  well mass: times {matched(v,L,2*mw,mb)/matched(v,L,mw,mb):.4f}")
print(f"  barrier mass: times {matched(v,L,mw,2*mb)/matched(v,L,mw,mb):.4f}")
print("Exponents of depth, width, well mass, barrier mass:")
print("  " + ", ".join(f"{abs(e) if abs(e) < 5e-5 else e:.4f}" for e in exponents))
print(f"ordering alpha=-1/4, masses 0.5 and 1: binding/leading {order_factor:.4f}")
print("Effects left out of the model:")
print(f"monolayer taken as {monolayer_a:.1f} angstrom")
for sign in (-1, 1):
    changed = matched(V, (width_a + sign * monolayer_a) / BOHR, mw, mb)
    print(f"  width {width_a+sign*monolayer_a:.1f} angstrom: binding {changed*HARTREE:.6f} eV")
print(f"relative permittivity taken as {permittivity:.1f}")
print(f"effective Rydberg: {mb/(2*permittivity**2)*HARTREE:.6f} eV")
for t in (4, 77, 300):
    print(f"thermal energy at {t} K: {KB*t:.6f} eV")
print(f"binding / Boltzmann constant: {B*HARTREE/KB:.1f} K")
print(f"field scale binding/decay length: {field_scale*FIELD:.5f} MV/cm")
for f in (1e-4, 1e-3):
    print(f"  tunnelling exponent at {f:.4f} MV/cm: {tunnel_exponent(f/FIELD):.2f}")
print(f"sheet density whose own field is that scale: {sheet_density:.2e} cm^-2")
print(f"gap for nonparabolicity taken as {gap_ev:.1f} eV")
print(f"binding with nonparabolic masses: {B_np*HARTREE:.6f} eV")
for t in (4, 77):
    loss = KB * t * (mb / mw - 1)
    moving = matched(V - loss / HARTREE, L, mw, mb)
    print(f"in-plane energy kT at {t} K: depth loss {loss:.2e} eV, binding {moving*HARTREE:.6f} eV")
print(f"least barrier thickness, hard walls: {least_barrier*BOHR:.1f} angstrom")
print("no test failed")
```

Printed output:

```
depth 0.040 eV, width 20.0 angstrom
well mass 0.067, barrier mass 0.071 (electron masses)
depth 0.001470 hartree, width 37.7945 bohr
well mass*depth*width^2 = 0.1407 (no unit)
barrier mass*depth*width^2 = 0.1491 (no unit)
binding, leading law: 0.002982 eV
binding, with first correction: 0.002677 eV
binding, matching equation: 0.002709 eV = 2.709 meV
binding, finite elements: 0.002709 eV
decay length 1/kappa: 140.7 angstrom = 14.07 nm
probability outside the well: 0.8706
kinetic energy in well: 0.000106 eV
kinetic energy in barriers: 0.002359 eV
kinetic energy in well / binding: 0.0393
Full binding / leading law as the depth falls:
  depth 0.040 eV: binding 2.7091e-03 eV, ratio 0.9086
  depth 0.020 eV: binding 7.0945e-04 eV, ratio 0.9518
  depth 0.010 eV: binding 1.8173e-04 eV, ratio 0.9752
  depth 0.005 eV: binding 4.6002e-05 eV, ratio 0.9874
  depth 0.001 eV: binding 1.8588e-06 eV, ratio 0.9975
well mass doubled: binding times 1.0405
barrier mass doubled: binding times 1.7763
Same doublings at depth 0.001 eV:
  well mass: times 1.0012
  barrier mass: times 1.9926
Exponents of depth, width, well mass, barrier mass:
  1.9999, 1.9998, 0.0000, 0.9999
ordering alpha=-1/4, masses 0.5 and 1: binding/leading 0.4983
Effects left out of the model:
monolayer taken as 2.8 angstrom
  width 17.2 angstrom: binding 0.002052 eV
  width 22.8 angstrom: binding 0.003429 eV
relative permittivity taken as 12.9
effective Rydberg: 0.005805 eV
thermal energy at 4 K: 0.000345 eV
thermal energy at 77 K: 0.006635 eV
thermal energy at 300 K: 0.025852 eV
binding / Boltzmann constant: 31.4 K
field scale binding/decay length: 0.00192 MV/cm
  tunnelling exponent at 0.0001 MV/cm: 25.67
  tunnelling exponent at 0.0010 MV/cm: 2.57
sheet density whose own field is that scale: 2.74e+10 cm^-2
gap for nonparabolicity taken as 1.5 eV
binding with nonparabolic masses: 0.002707 eV
in-plane energy kT at 4 K: depth loss 2.06e-05 eV, binding 0.002706 eV
in-plane energy kT at 77 K: depth loss 3.96e-04 eV, binding 0.002658 eV
least barrier thickness, hard walls: 131.0 angstrom
no test failed
```
